Mobility and the Sixth Power of Thickness in Rough Quantum Wells

Let an electron of mass m move freely in a plane between two flat hard walls a distance L apart. In Hartree atomic units the lowest state across the well is

φ(z) = √(2/L) sin(πz/L), E₁ = π²/(2mL²).

Suppose that over a wide terrace the upper wall stands higher by a small amount d. Far from the terrace edge the electron is again in a flat well, now of thickness L + d, and its ground level is

E₁(L + d) ≈ E₁(L) + (dE₁/dL) d, dE₁/dL = −π²/(mL³).

For motion in the plane the terrace is therefore a potential step of height −π²d/(mL³). A weak potential scatters at a rate proportional to its square, so for the same terraces the rate falls as L⁻⁶ and the mobility rises as L⁶. Two powers of L in the level become three in its slope, and squaring the slope gives six.

This picture needs terraces that are wide compared with L. Real roughness may vary over distances comparable with L, and a hard wall that moves cannot be written as a small added potential, because the potential changes by an infinite amount in the displaced strip. The scattering amplitude has to come from the boundary condition.

Let the upper wall be at z = L + d(r), where r is the position in the plane and d has zero mean. An incoming electron has the unperturbed wavefunction

Ψ₀ = φ(z) exp(ik·r)/√A, E = E₁ + k²/(2m),

where A is the area of the sample, with periodic boundary conditions in the plane. Write the true wavefunction as Ψ₀ + Ψ₁, with Ψ₁ of first order in d. It must vanish on the displaced wall. Expanding about z = L, and using Ψ₀ = 0 there, gives

Ψ₁(r, L) = −d(r) ∂Ψ₀/∂z at z = L.

This expansion requires d to be small compared with L and with the lateral distance over which the wall varies. Inside the flat well Ψ₁ obeys the free equation −∇²Ψ₁/(2m) = EΨ₁. Let Φ be the unperturbed ground-subband state with wavevector k′ and energy E′, and let c = ∫Φ*Ψ₁ be its amplitude in the scattered wave. Green's identity reads

∫(Φ*∇²Ψ₁ − Ψ₁∇²Φ*) dV = ∮(Φ* ∂Ψ₁/∂n − Ψ₁ ∂Φ*/∂n) dS,

with n the outward normal. On the left, ∇²Ψ₁ = −2mEΨ₁ and ∇²Φ* = −2mE′Φ*, so the left side is −2m(E − E′)c. On the right, the first term vanishes because Φ is zero on the walls, and the periodic side faces cancel. The upper wall leaves −∫Ψ₁ ∂Φ*/∂z d²r, and inserting the boundary value of Ψ₁ turns this into +∫d (∂Ψ₀/∂z)(∂Φ*/∂z) d²r. Division by −2m gives

(E − E′)c = M,
M = −(1/2m) φ′(L)² d_q/A,
d_q = ∫d(r) exp(−iq·r) d²r, q = k′ − k.

In ordinary scattering theory the first-order amplitude is the matrix element divided by E − E′, with an infinitesimal imaginary part that selects outgoing waves. M therefore plays the part of the matrix element between states of equal energy. Since φ′(L) = −√(2/L) π/L, its square is 2π²/L³, and

M = −[π²/(mL³)] d_q/A = (dE₁/dL) d_q/A.

The terrace result thus holds at first order for every transferred wavevector q that connects states of equal energy, and qL need not be small.

If the lower wall is also rough, at z = b(r), its outward normal points along −z. This reverses the sign of its contribution, while φ′(0)² = φ′(L)². Hence

M = (dE₁/dL)(d_q − b_q)/A.

The electron responds to the fluctuation of the thickness. If both walls have the same displacement, the well bends at constant vertical thickness and the first-order scattering vanishes. If the walls are equally rough and uncorrelated, the mean square of M doubles and the mobility is halved. For correlated walls the sixth power survives if the correlation itself does not change with L. From here on one wall is rough.

Take the height autocorrelation to be Gaussian, with rms height Δ and correlation length Λ:

⟨d(r)d(r′)⟩ = Δ² exp(−|r − r′|²/Λ²).

The mean of |d_q|² is a double integral over r and r′. One integration gives A, and the other gives the spectrum

S(q) = ∫Δ² exp(−r²/Λ² − iq·r) d²r = πΔ²Λ² exp(−q²Λ²/4),

because each Cartesian direction contributes a factor √π Λ exp(−q_j²Λ²/4), with q_j the component of q. The mean square matrix element is then

⟨|M|²⟩ = (dE₁/dL)² S(q)/A.

The golden rule gives the transition rate W = 2π⟨|M|²⟩δ(E − E′). To obtain a mobility, let a weak force F act along x. The steady-state Boltzmann equation for the change δf of the occupation f is

F v_x ∂f/∂E = −Σ_k′ W(δf_k − δf_k′), v_x = k_x/m,

where f on the left is the equilibrium Fermi function. The solution has the form δf = −τF v_x ∂f/∂E. For an elastic collision through the angle θ, the speed is unchanged and the component of the final velocity along the initial one is multiplied by cosθ. The perpendicular component cancels between θ and −θ. The equation is therefore satisfied if

1/τ = Σ_k′ W(1 − cosθ).

Roughness does not flip the spin, so the sum runs over one spin direction:

Σ_k′ → A/(2π)² ∫k′dk′dθ = [Am/(2π)²] ∫dE′dθ.

The delta function removes the energy integral. The area cancels, and 2π·m/(2π)² = m/(2π), so

1/τ = (m/2π)(dE₁/dL)² ∫₀^{2π}(1 − cosθ)S(q) dθ.

On the energy circle q = 2k sin(θ/2), hence q² = 2k²(1 − cosθ). With a = k²Λ²/2, the exponent in S is −a(1 − cosθ). The modified Bessel functions are

I₀(a) = (1/2π)∫₀^{2π}exp(a cosθ) dθ,
I₁(a) = (1/2π)∫₀^{2π}cosθ exp(a cosθ) dθ,

and therefore

∫₀^{2π}(1 − cosθ) exp[−a(1 − cosθ)] dθ = 2πG(a),
G(a) = exp(−a)[I₀(a) − I₁(a)].

Collecting the factors,

1/τ = (m/2π) · [π⁴/(m²L⁶)] · πΔ²Λ² · 2πG = π⁵Δ²Λ²G/(mL⁶).

The mobility is the mean drift speed divided by the force, for unit charge. With both spins the density of states per area is m/π, and the average of v_x² over directions is E/m, where E is now measured from the subband bottom. The sheet density is n = (m/π)∫f dE, which equals (m/π)∫E(−∂f/∂E) dE after integration by parts. The ratio of the particle current to nF is

μ = (1/m) ∫τ(E)E(−∂f/∂E) dE / ∫E(−∂f/∂E) dE.

At zero temperature the derivative selects the Fermi energy, so μ = τ/m with k = k_F = √(2πn), and

μ = L⁶/[π⁵Δ²Λ²G(a)], a = k_F²Λ²/2.

In SI units the right side is multiplied by e/ħ. The mass has cancelled: a heavier electron has a smaller level slope, which compensates for its larger density of states and its larger inertia. At a finite temperature τ(E) is proportional to L⁶ at every energy, and the weights depend on density and temperature but not on L. The exponent is therefore still six while one subband is occupied.

Two limits show what the correlation length does. If k_FΛ ≪ 1, then G → 1 and

μ → L⁶/(π⁵Δ²Λ²).

Scattering is then isotropic, and larger islands scatter more. If k_FΛ ≫ 1, only small angles contribute. Replacing 1 − cosθ by θ²/2 gives

G ≈ (1/2π)∫(θ²/2)exp(−aθ²/2) dθ = 1/[2√(2π) a^{3/2}] = 1/(√π k_F³Λ³),

μ → k_F³ΛL⁶/(π^{9/2}Δ²).

Now longer islands deflect the electron less and the mobility rises with Λ. The strongest scattering lies between these limits, at k_FΛ of order one. The power of L is the same in both.

For a numerical example take rough typical values for a GaAs well between AlAs barriers at 4.2 K: L = 8 nm, m = 0.067 electron masses, n = 5×10¹¹ cm⁻², Δ = 0.3 nm and Λ = 6 nm. In nanometres n = 0.005 nm⁻², so

k_F = √(2π × 0.005) = 0.177 nm⁻¹,
a = k_F²Λ²/2 = πnΛ² = π × 0.005 × 6² = 0.565, G = 0.447.

The hard-wall ground level is 87.7 meV and its slope has magnitude 2 × 87.7/8 = 21.9 meV/nm, so to first order a rise of 0.3 nm lowers the level by 6.6 meV (the full hard-wall expression gives 6.2 meV). The Fermi energy, πn/m in atomic units, is 17.9 meV. With L⁶ = 262144 nm⁶ and Δ²Λ² = 3.24 nm⁴,

L⁶/(π⁵Δ²Λ²G) = 262144/(306.0 × 3.24 × 0.447) ≈ 591 nm².

Multiplication by e/ħ = 1.519×10¹⁵ V⁻¹s⁻¹ gives μ ≈ 0.90 m²/Vs, or about 9000 cm²/Vs. The scattering time is mμ/e = 342 fs. At the same density and roughness the formula gives about 1600 cm²/Vs at 6 nm and 102000 cm²/Vs at 12 nm, a ratio of 2⁶ = 64.

The golden rule assumes weak scattering. A suitable measure is k_F times the mean free path ℓ = k_Fτ/m, which equals 2E_Fτ, or 2E_Fτ/ħ in ordinary units. It is 18.6 at 8 nm but only 3.3 at 6 nm, where the rms level shift |dE₁/dL|Δ is 0.87 of the Fermi energy and the ideal formula is at the edge of its range.

The wall was also assumed to move little compared with L. For slow Gaussian fluctuations let x = d/L and s = Δ/L. The level is proportional to

(1 + x)⁻² = 1 − 2x + 3x² − 4x³ + …

Its variance is 4s² from the linear term, 9(3s⁴ − s⁴) = 18s⁴ from the quadratic term, and 2 × 2 × 4 × 3s⁴ = 48s⁴ from the product of the linear and cubic terms. The relative excess over the linear estimate is 66s⁴/(4s²) = 16.5s², which is 2.3% here. Gauss–Hermite quadrature of the whole expression gives 2.4%.

The finite barrier matters far more. Let its height be V₀ and its electron mass m_b. Continuity of φ and of φ′ divided by the local mass gives, for the even ground state,

(p/m) tan(pL/2) = κ/m_b, p = √(2mE), κ = √[2m_b(V₀ − E)].

For a high barrier the tangent is large, so pL/2 ≈ π/2 − m_b p/(mκ). Rearranged, this is

p(L + 2b) ≈ π, b = m_b/(mκ).

The electron behaves as if the well were thicker by 2b. With b nearly constant, the slope of the level varies as (L + 2b)⁻³, and for slow roughness

μ ∝ (L + 2b)⁶, d ln μ/d ln L ≈ 6L/(L + 2b) < 6.

Leakage thus raises the mobility and lowers the exponent together. For rough values V₀ = 1 eV and m_b = 0.15 electron masses, numerical root finding puts the level at 53.6 meV, and finite differences give a slope of magnitude 10.5 meV/nm. The mobility rises by (21.9/10.5)² ≈ 4.3, and the local exponent at 8 nm is 4.7. These figures use the slope at k = 0 for all q and the well mass for motion in the plane. With unequal masses the matrix element also contains a term in k·k′, and leakage makes the in-plane mass slightly heavier. The roughness here is not slow (Λ < L), and including both effects lowers the factor from 4.3 to about 4.1 and moves the exponent to about 4.8.

The electrons also screen the roughness. In the static Thomas–Fermi approximation at zero temperature, a potential energy V in the subband changes the density by −(m/π)V for q ≤ 2k_F. In a host of permittivity ε, two electrons in the state φ interact in the plane through

2πF(qL)/(εq), F = ∫∫φ(z)²φ(z′)² exp(−q|z − z′|) dz dz′.

Adding the potential of the induced charge to the bare element M gives V = M − [2πF/(εq)](m/π)V, so

V = M/[1 + q_TF F(qL)/q], q_TF = 2m/ε.

For a thin sheet F = 1, the denominator does not contain L, and the sixth power remains. In a thick well F falls as L grows, because the charges lie further apart. Screening weakens, and this removes part of the gain in mobility. With ε = 12.9, q_TF is 0.196 nm⁻¹. Numerical integration over θ shows that screening raises the hard-wall mobility at 8 nm by a factor of 2.9 for a thin sheet and 2.2 with the thickness included. The local exponent in the second case is 5.8.

If the finite-barrier slope is combined with this screening, keeping the hard-wall form of F, the mobility at 8 nm is

9000 × 4.3 × 2.2 ≈ 85000 cm²/Vs,

and the local exponent is 4.5. Using the leaking wavefunction in F lowers the mobility to about 80000 cm²/Vs and leaves the exponent at 4.5. The same estimate gives about 24000 cm²/Vs at 6 nm and 560000 cm²/Vs at 12 nm, a ratio of about 24 instead of 64.

The remaining corrections are of different kinds. Thermal averaging of the unscreened hard-wall result changes it by 0.1% at 4.2 K. At 77 K and the same density it raises the mobility by 43%, without changing the exponent. Part of the reason is that τ grows with energy, since G decreases with a, while heating moves the average to higher energies. Phonons are absent from this figure.

The band of GaAs is not parabolic. A simple model is E(1 + αE) = (k² + π²/L²)/(2m), with E measured from the band edge. Differentiation shows that the slope dE/dL is divided by 1 + 2αE, while the mass k/(dE/dk) is multiplied by it. The mobility contains the inverse square of their product, so it does not change if M is still given by the level slope. For a rough value α = 0.6 eV⁻¹ the mass rises by 12%, and in this hard-wall model the two changes cancel. With a finite barrier the cancellation is only approximate: nonparabolicity in the well lowers the barrier factor from 4.3 to about 4.1. If the barrier mass also falls below the AlAs band edge, as m_b[1 + α_b(E − V₀)] with a rough α_b = 0.3 eV⁻¹, the factor is about 3.4 and the exponent 4.9.

A second subband begins to fill at zero temperature when E₂ − E₁ = 3π²/(2mL²) equals E_F = πn/m. This gives

L = √[3π/(2n)] = 30.7 nm

for a flat-bottomed hard-wall well at this density. The finite barrier lowers this to about 28 nm, and band bending by the electrons and donors moves the hard-wall value to about 27 nm for symmetric doping or 33 nm for one-sided doping. Beyond that thickness electrons also scatter between subbands, and the single-subband formula no longer applies.

In a real GaAs/AlAs well the parameters used here are plausible, but they vary with growth. Doubling Δ alone reduces the mobility by four, so an absolute prediction needs a measured roughness spectrum. Of the corrections estimated here, the finite barrier is the largest at 8 nm: it raises the mobility by a factor of about four and lowers the exponent from 6 to 4.7. AlAs also has X valleys lower than the 1 eV barrier. If they lie roughly 0.2 eV above the GaAs band edge, they are still 0.13 eV above the Fermi level of the finite well, but this margin shrinks in thinner wells as the ground level rises. The well bottom was also taken as flat. At this density the field changes by 7 meV/nm across the electron layer, and the band bending alters φ′(L)². In a self-consistent Hartree treatment of the hard-wall well, with no screening of the roughness, the exponent at 8 nm is 5.9 for symmetric doping, 5.5 with the donors beyond the rough wall and 6.4 with the donors beyond the smooth wall, and the departure from six grows with L. Band bending, impurities, phonons and roughness-induced changes in the Coulomb field beyond the screening above are left out, so 85000 cm²/Vs estimates one contribution and is not the expected mobility of a sample.

Other scattering also hides the power law. Suppose a second elastic mechanism gives a mobility μ₂ independent of L, while roughness alone gives μ_r ∝ L⁶. At zero temperature their rates add:

1/μ = 1/μ_r + 1/μ₂.

Differentiating with respect to ln L gives −(1/μ) d ln μ/d ln L = −6/μ_r, and hence

d ln μ/d ln L = 6μ/μ_r = 6μ₂/(μ₂ + μ_r).

The exponent is close to six when roughness dominates, three when the two mobilities are equal, and close to zero in wells thick enough for the second mechanism to dominate. A measured exponent below six can therefore come from leakage into the barriers, from screening, from band bending or from another scattering mechanism. The exponent alone does not tell them apart.

Numbers in the example were calculated in double precision.
